Dear colleague,

You asked how the energy of magnesium depends on the axial ratio c/a, and how one quantity can be written both as a sum over Bragg vectors and as a sum over pairs of ions. The derivation below gives both forms. The numbers at the end belong to a model metal, because no measured property of magnesium enters them.

1. PREMISES AND CONVENTIONS

N ions of valence Z sit at positions r_j in a periodic box of volume V = NΩ, so Ω is the volume per ion. NZ valence electrons make the box neutral. I use Gaussian units; in SI units, e² stands for the squared elementary charge divided by 4πε₀. Four premises are made.

(a) Two ions a distance r apart repel as point charges, with energy Z²e²/r.

(b) Each ion acts on an electron through a local, spherically symmetric bare potential w(r), equal to −Ze²/r outside the core. "Bare" means that the response of the valence electrons is not included in it.

(c) The electrons without the ions' structure form a uniform, isotropic gas. Its static response to w is linear, and the energy is kept to second order in w.

(d) N is taken to infinity at fixed Ω.

The form factor and the structure factor are

w(q) = (1/Ω) ∫ w(r) exp(−iq·r) d³r,
S(q) = (1/N) Σ_j exp(−iq·r_j).

With this normalisation w(q) is an energy, and it is real because w(r) is spherical. The total potential is W(r) = Σ_j w(r − r_j). Its Fourier coefficient, defined by W(r) = Σ_q W_q exp(iq·r), is

W_q = (1/V) ∫ W(r) exp(−iq·r) d³r = S(q) w(q).   (1)

The factor N in V has gone into S(q), and the factor Ω into w(q).

2. THE TERMS AT q = 0

At small q the long-range parts per ion are 2πZ²e²/(Ωq²) from ion–ion repulsion, the same amount from electron–electron repulsion, and −4πZ²e²/(Ωq²) from ion–electron attraction. They add to zero, as neutrality demands. What remains at q = 0 is the finite part of Zw(q). Since S(0) = 1 for every arrangement, this remainder depends on Ω and not on the structure. I put it, with the energy of the uniform gas, into a term E₀(Ω). From here on q = 0 is left out of the Coulomb sums.

3. THE SECOND-ORDER ENERGY

Multiply W by a strength λ that runs from 0 to 1. Linear response of a uniform gas connects equal wavevectors, so the induced electron density is

n_q(λ) = λ χ(q) W_q,   q ≠ 0.   (2)

The Hellmann–Feynman theorem says that dE/dλ is the expectation value of W in the state at strength λ. For q ≠ 0 this gives

dE/dλ = V Σ_{q≠0} W_q* n_q(λ) = λ V Σ_{q≠0} χ(q) |W_q|².

Integration over λ gives the factor 1/2:

E = (V/2) Σ_{q≠0} χ(q) |W_q|².   (3)

The factor has a plain meaning. The induced density gains the energy V Σ χ|W_q|² in the ions' potential, and half of that gain is spent on deforming the gas.

Now express χ through the dielectric function ε(q). Define ε by the electrostatic potential energy of a test electron, which is the applied W_q plus the Coulomb field of the induced density:

W_q/ε(q) = W_q + (4πe²/q²) χ(q) W_q.

Solving for χ,

χ(q) = −(q²/4πe²) [1 − 1/ε(q)].   (4)

Insert (1) and (4) into (3) and divide by N. With V/N = Ω, the band-structure energy per ion is

E_bs = Σ_{q≠0} |S(q)|² F(q),
F(q) = −(Ωq²/8πe²) w(q)² [1 − 1/ε(q)].   (5)

F is the energy-wavenumber characteristic. The positions of the ions enter through |S|², while w, ε and Ω enter through F. In a crystal S(q) vanishes unless q is a reciprocal lattice vector G, so the sum runs over G ≠ 0. These are the vectors of your diffraction pattern, and |S(G)|² is the squared geometrical structure factor, normalised to one ion.

4. FROM BRAGG VECTORS TO PAIRS

Write out the square of the structure factor:

|S(q)|² = 1/N + (1/N²) Σ_{i≠j} exp[−iq·(r_i − r_j)].   (6)

The first term comes from i = j. Put (6) into (5):

E_bs = (1/N) Σ_{q≠0} F(q) + (1/N) Σ_{i≠j} (1/V) Σ_{q≠0} Ω F(q) exp[−iq·(r_i − r_j)].   (7)

Here 1/N² has been written as (1/N)(Ω/V). The sum counts each pair twice, so the second term has the form of a pair energy whose Fourier transform is twice ΩF(q).

The direct repulsion of the ions, with q = 0 left out, is treated the same way. The transform of Z²e²/r is 4πZ²e²/q², so

E_es = ½ (1/N) Σ_{i≠j} (1/V) Σ_{q≠0} (4πZ²e²/q²) exp[−iq·(r_i − r_j)].   (8)

Adding (7) and (8) brings in the transform of the screened pair potential:

φ(q) = 2 [2πZ²e²/q² + Ω F(q)],
φ(r) = ∫ φ(q) exp(iq·r) d³q/(2π)³.   (9)

Two pieces still need care.

First, the sums in (7) and (8) omit q = 0, whereas the integral in (9) covers all q. Suppose that φ(q) has a finite limit φ₀ at q → 0 and that φ(r) is short-ranged; both hold for the model below. Then, for large V,

(1/V) Σ_{q≠0} φ(q) exp(iq·r) = φ(r) − φ₀/V.

There are N(N − 1) ordered pairs, so the correction per ion is −½(N − 1)φ₀/V, which tends to −½φ₀/Ω.

Second, the i = j term becomes an integral, because (1/N) Σ_q tends to Ω ∫ d³q/(2π)³.

Collecting everything,

E_es + E_bs = ½ (1/N) Σ_{i≠j} φ(|r_i − r_j|) + E_Ω,
E_Ω = Ω ∫ F(q) d³q/(2π)³ − ½φ₀/Ω.   (10)

E_Ω contains no ion positions. The total energy per ion is E₀(Ω) + E_Ω plus the pair sum. At fixed Ω, two structures therefore differ in energy by the difference of their pair sums. If Ω changes, then E₀, E_Ω and φ itself may change, because w(q) and ε(q) depend on Ω.

Nothing in (6) to (10) required a perfect lattice. Vibrations in a box of fixed volume leave E₀ and E_Ω alone, so within the premises the force constants between different ions are second derivatives of φ.

5. A MODEL WITH A CLOSED FORM

Let the bare potential vanish inside a core radius r_c and equal −Ze²/r outside. The transform of the full Coulomb potential −Ze²/r contributes −4πZe²/q². The part inside r_c, which has to be removed, contributes

−(4πZe²/q) ∫₀^{r_c} sin(qr) dr = −(4πZe²/q²)[1 − cos(qr_c)].

The difference of the two, divided by Ω, is

w(q) = −[4πZe²/(Ωq²)] cos(qr_c).   (11)

For the electrons take the linearised Thomas–Fermi gas. Its density n = Z/Ω follows the screened potential U locally, δn = −(3n/2E_F) U, where E_F = ½ħ²k_F²/m and n = k_F³/3π². Since U = W + (4πe²/q²) δn,

ε(q) = W/U = 1 + κ²/q²,
κ² = 4πe² · 3n/(2E_F) = 4k_F/(πa₀),   (12)

with a₀ = ħ²/(me²) the Bohr radius. It follows that 1 − 1/ε = κ²/(q² + κ²), and (5) and (9) become

F(q) = −[2πZ²e²/(Ωq²)] cos²(qr_c) κ²/(q² + κ²),
φ(q) = (4πZ²e²/q²) [1 − cos²(qr_c) κ²/(q² + κ²)].   (13)

Expanding the bracket to order q² gives φ₀ = 4πZ²e²(r_c² + 1/κ²), which is finite, as section 4 required.

For the real-space form, the angular integral in (9) leaves

φ(r) = (Z²e²/r) (2/π) ∫₀^∞ [sin(qr)/q] [1 − cos²(qr_c) κ²/(q² + κ²)] dq.

Two standard integrals for x > 0 are needed:

(2/π) ∫₀^∞ sin(qx)/q dq = 1,
(2/π) ∫₀^∞ [sin(qx)/q] κ²/(q² + κ²) dq = 1 − exp(−κx).

Replace cos²(qr_c) by [1 + cos(2qr_c)]/2 and use

sin(qr) cos(2qr_c) = ½ sin[q(r + 2r_c)] + ½ sin[q(r − 2r_c)].

If r > 2r_c, both arguments are positive and the integral equals

1 − ½[1 − exp(−κr)] − ½[1 − exp(−κr) cosh(2κr_c)] = exp(−κr) [1 + cosh(2κr_c)]/2.

Since [1 + cosh(2x)]/2 = cosh²x,

φ(r) = Z²e² cosh²(κr_c) exp(−κr)/r,   r > 2r_c.   (14)

The long-range Coulomb repulsion has been cancelled by F, and a short-ranged repulsion is left.

6. CHANGING c/a AT FIXED VOLUME

Take a hexagonal cell with in-plane vectors of length a at 120° and two ions, at (0, 0, 0) and (1/3, 2/3, 1/2) in cell coordinates. Write γ = c/a. The cell volume (√3/2)a²c holds two ions, so

a³ = (4/√3) Ω/γ.   (15)

Inversion about the midpoint between the two ions exchanges them, so both have the same pair sum. The energy per ion, apart from terms in Ω alone, is

E(γ) = ½ Σ_{R≠0} φ(R),   (16)

where R runs over the vectors from one ion to all others. With integers m, n, p, ions of the same kind lie at R² = a²(m² − mn + n²) + c²p². For the other kind, replace m, n, p by m + 1/3, n + 2/3, p + 1/2.

The nearest neighbours can be treated by hand. Six lie in the plane at R² = a², and six lie in the adjacent planes at R² = a²/3 + c²/4. By (15), a² varies as γ^(−2/3) and c² as γ^(4/3). Differentiation gives

d(a²)/dγ = −2a²/(3γ),
d(a²/3 + c²/4)/dγ = (−2a²/9 + c²/3)/γ.

At the ideal ratio γ = √(8/3) both distances equal a, and the second derivative is +2a²/(3γ). The two sets of six then cancel in dE/dγ, for any φ. Within this model, whatever moves the minimum away from the ideal ratio comes from more distant neighbours.

7. NUMERICAL ILLUSTRATION

In place of magnesium I take a model metal with this hexagonal cell and three assumed parameters: valence Z = 2, volume per ion Ω = 23 Å³ and core radius r_c = 0.7 Å. Then

k_F = (3π²Z/Ω)^(1/3) = 1.37 Å⁻¹,
κ = 1.82 Å⁻¹,
cosh²(κr_c) = 3.70.

At the ideal ratio a = 3.19 Å, and (14) gives φ(a) = 0.203 eV. All ion distances in the table exceed 2r_c, so (14) applies throughout.

Setting dE/dγ = 0 in (16) gives a minimum at c/a = 1.6337. The ideal ratio is 1.6330. Measured from the minimum, the energy per ion is:

c/a        E − E_min (meV per ion)
1.50      12.4
1.55      4.86
1.60      0.789
1.65      0.186
1.70      3.06
1.75      9.39

Close to the minimum the curve is ½K[ln(γ/γ_min)]² to second order, with K = 3.72 eV per ion.

The same energy can be obtained from the Bragg vectors. They satisfy

G² = (4/3)(2π/a)²(h² + hk + k²) + (2πl/c)²,
|S(G)|² = cos²[π(h − k)/3 + πl/2].

Sum |S|² [2πZ²e²/(ΩG²) + F(G)] over G ≠ 0, which is the reciprocal-space form of E_es + E_bs up to a term in Ω alone. The Coulomb part needs a convergence factor, for which I take exp[−s²(G² + κ²)] with s = 0.25 Å. In real space exp(−s²q²) acts as exp(s²∇²). Since ∇² multiplies exp(−κr)/r by κ² for r > 0, the factor restores (14), apart from Gaussian tails that reach in from r < 2r_c.

For E(1.50) − E(√(8/3)) the Bragg sum gives 12.4 meV per ion and the pair sum gives 12.4 meV. They agree within one part in a thousand. The Bragg sum over |S(G)|² [2πZ²e²/(ΩG²) + F(G)] and the pair sum over φ thus describe the same energy against c/a, once Ω is held fixed.

Yours,
Erik